# Form factor and distant stopping of a partially stripped Brandt-Kitagawa ion

**Result.** An ion of nuclear charge $Z$ carries $N$ bound electrons with the Brandt-Kitagawa density

$$\rho(r)=\frac{N}{4\pi\Lambda^2 r}\,e^{-r/\Lambda}.$$

With $q=1-N/Z$, its form factor, normalized to the bare nucleus, is

$$f(k)=\frac{q+k^2\Lambda^2}{1+k^2\Lambda^2}.$$

Let distant collisions be those with momentum transfer $k_1<k<k_c$. Their stopping, divided by that of a bare nucleus at the same speed and with the same limits, is

$$R=\frac{I}{\ln(k_c/k_1)},\qquad I=\int_{k_1}^{k_c}\frac{dk}{k}f^2(k),$$

$$I=q^2\ln\frac{k_c}{k_1}+\frac{1-q^2}{2}\ln\frac{1+k_c^2\Lambda^2}{1+k_1^2\Lambda^2}-\frac{(1-q)^2}{2}\left[\frac1{1+k_1^2\Lambda^2}-\frac1{1+k_c^2\Lambda^2}\right].$$

If $k_c\Lambda\ll1$ and $q$ is not close to zero, $R\simeq q^2$: the target responds to the net charge. This is a statement about distant collisions, not about total stopping.

Atomic units are used in the derivation ($e=\hbar=m_e=1$), so $k$ is both wave number and momentum. The ion moves nonrelativistically on a straight line at constant speed $v$. Its cloud is spherical, rigid and unexcited, and the target responds linearly. Stopping $S$ is the energy lost per unit path, counted positive.

## 1. Start with a bare nucleus

It costs nothing to keep a general form factor while finding the force; the bare nucleus is then $f=1$. The moving charge has spatial transform $Zf(k)e^{-i\mathbf k\cdot\mathbf vt}$, so it drives the medium at frequency $\omega=\mathbf k\cdot\mathbf v$. Poisson's equation with dielectric function $\varepsilon$ gives

$$\phi(\mathbf r,t)=\int\frac{d^3k}{(2\pi)^3}\frac{4\pi Zf(k)}{k^2\varepsilon(k,\omega)}e^{i\mathbf k\cdot(\mathbf r-\mathbf vt)}.$$

The force is minus the charge density times $\nabla\phi$, integrated over the ion. The second charge density supplies another factor $Zf$, and the opposing component of the force is

$$S=\frac{4\pi Z^2}{v(2\pi)^3}\int d^3k\,\frac{f^2}{k^2}\,\frac{i\omega}{\varepsilon(k,\omega)}.$$

Reversing $\mathbf k$ reverses $\omega$, and $\varepsilon(k,-\omega)=\varepsilon^*(k,\omega)$. The part with $\mathrm{Re}(1/\varepsilon)$ is therefore odd and cancels. The rest is $i\omega\, i\,\mathrm{Im}(1/\varepsilon)=\omega\,\mathrm{Im}(-1/\varepsilon)$.

Now write $d^3k=2\pi k^2dk\,d\mu$, where $\omega=kv\mu$ and $d\mu=d\omega/(kv)$. The integrand is even in $\omega$, which gives a factor 2:

$$S=\frac{2Z^2}{\pi v^2}\int\frac{dk}{k}f^2(k)\int_0^{kv}d\omega\,\omega\,\mathrm{Im}\frac{-1}{\varepsilon(k,\omega)}.$$

For distant collisions take the long-wavelength response of an electron gas of density $n$,

$$\varepsilon(\omega)=1-\frac{\omega_p^2}{\omega(\omega+i\gamma)},\qquad \omega_p^2=4\pi n,$$

$$\mathrm{Im}\frac{-1}{\varepsilon}=\frac{\omega_p^2\gamma\omega}{(\omega^2-\omega_p^2)^2+\gamma^2\omega^2}.$$

Near resonance, with $\delta=\omega-\omega_p$, this is $\omega_p\gamma/(4\delta^2+\gamma^2)$, whose area is $\pi\omega_p/2$. As $\gamma\to0$ it becomes $(\pi\omega_p/2)\,\delta(\omega-\omega_p)$. The frequency integral is then $\pi\omega_p^2/2$ if $kv>\omega_p$, and zero otherwise. Hence

$$S=\frac{Z^2\omega_p^2}{v^2}\int_{k_1}^{k_c}\frac{dk}{k}f^2(k),\qquad k_1=\frac{\omega_p}{v}.$$

For $f=1$ the integral is $\ln(k_c/k_1)$.

The upper limit marks where the dipole response stops being adequate. I take $k_c=\omega_p/v_F$, with $v_F$ the Fermi speed: there the phase speed $\omega_p/k$ of a plasmon without dispersion has fallen to that of the fastest target electrons. This is a convention of order of magnitude, not a sharp physical boundary.

**Limit.** With this choice $\ln(k_c/k_1)=\ln(v/v_F)$. The expression vanishes at $v=v_F$ and has no use below it. It belongs to fast ions.

## 2. Add the electron cloud

The density is normalized, since

$$\int_0^\infty4\pi r^2\rho\,dr=\frac N{\Lambda^2}\int_0^\infty re^{-r/\Lambda}dr=N.$$

The angular average of $e^{-i\mathbf k\cdot\mathbf r}$ is $\sin(kr)/(kr)$, so the cloud's transform is

$$\frac{N}{\Lambda^2k}\int_0^\infty e^{-r/\Lambda}\sin(kr)\,dr=\frac{N}{\Lambda^2k}\,\frac{k}{k^2+\Lambda^{-2}}=\frac{N}{1+k^2\Lambda^2}.$$

Electrons are negative, so this is subtracted from $Z$. Dividing by $Z$ and using $N/Z=1-q$,

$$f=1-\frac{1-q}{1+k^2\Lambda^2}=\frac{q+k^2\Lambda^2}{1+k^2\Lambda^2}.$$

**Limits.** At $k\Lambda\ll1$ the wave cannot resolve the cloud and $f\to q$. At $k\Lambda\gg1$ the cloud's contribution averages out and $f\to1$. For any compact spherical cloud, $\sin(kr)/(kr)=1-k^2r^2/6+\dots$ gives

$$f=q+(1-q)\frac{k^2\langle r^2\rangle}{6}+\dots$$

Here $\langle r^2\rangle=\Lambda^{-2}\int_0^\infty r^3e^{-r/\Lambda}dr=6\Lambda^2$ per electron, in agreement with the expansion of the closed form.

The potential shows the same physics in space. In vacuum its transform is

$$\frac{4\pi}{k^2}\left[Z-\frac N{1+k^2\Lambda^2}\right]=\frac{4\pi(Z-N)}{k^2}+\frac{4\pi N}{k^2+\Lambda^{-2}},$$

which inverts to

$$\phi(r)=\frac{Z-N}{r}+\frac{N e^{-r/\Lambda}}{r}.$$

A Coulomb field of the net charge is joined by a short-range term that restores the full nuclear charge at small $r$.

## 3. Determine the size of the cloud

A uniform electron gas has $k_F=(3\pi^2\rho)^{1/3}$ and mean kinetic energy $3k_F^2/10$ per electron. Applying this locally and setting $r=\Lambda x$,

$$T=\frac{3(3\pi^2)^{2/3}}{10}\int d^3r\,\rho^{5/3}=\frac{AN^{5/3}}{\Lambda^2},$$

$$A=\frac3{10}\left(\frac{3\pi}{4}\right)^{2/3}\int_0^\infty x^{1/3}e^{-5x/3}dx=\frac3{10}\left(\frac{3\pi}{4}\right)^{2/3}\left(\frac35\right)^{4/3}\Gamma\!\left(\tfrac43\right)=0.240.$$

The attraction to the nucleus is $-Z\int d^3r\,\rho/r=-ZN/\Lambda$. The cloud's own potential has magnitude $N(1-e^{-r/\Lambda})/r$, so the repulsion, with each pair counted once, is

$$\frac{N^2}{2\Lambda^2}\int_0^\infty\left(e^{-r/\Lambda}-e^{-2r/\Lambda}\right)dr=\frac{N^2}{4\Lambda}.$$

Give this term a weight $\lambda$, to be fixed below:

$$E=\frac{AN^{5/3}}{\Lambda^2}-\frac{N(Z-\lambda N/4)}{\Lambda}.$$

As a function of $1/\Lambda$ this is an upward parabola. Its minimum is at

$$\Lambda=\frac{2AN^{2/3}}{Z-\lambda N/4},\qquad E_{\min}=-\frac{N^{1/3}}{4A}\left(Z-\frac{\lambda N}{4}\right)^2.$$

Binding is greatest when the logarithmic derivative of $|E_{\min}|$ with respect to $N$ vanishes:

$$\frac1{3N}=\frac{\lambda/2}{Z-\lambda N/4}\quad\Longrightarrow\quad N=\frac{4Z}{7\lambda}.$$

With the plain repulsion, $\lambda=1$, a silicon nucleus would bind best with 8 electrons. Requiring the neutral atom, $N=Z$, to be the best bound gives $\lambda=4/7$ and

$$\Lambda=\frac{0.480\,N^{2/3}}{Z-N/7}.$$

Direct numerical minimization of the energy for $Z=14$ gives $N=8$ and $N=14$ for the two weights. The weight is fitted to the requirement of a best-bound neutral atom; it is not a derived exchange or correlation energy.

**Limit.** For one electron and large $Z$, $\langle r^2\rangle=6\Lambda^2\simeq1.38/Z^2$. The hydrogen-like density $(Z^3/\pi)e^{-2Zr}$ gives $3/Z^2$. The statistical model is thus too compact for a one-electron ion, by a factor 2.2 in mean square radius. Its size needs checking when $N$ is small.

## 4. Evaluate the reduced stopping

Put $u=k^2\Lambda^2$, so $dk/k=du/(2u)$, and seek

$$\frac{(q+u)^2}{u(1+u)^2}=\frac{a}{u}+\frac{b}{1+u}+\frac{c}{(1+u)^2}.$$

Multiplying by $u$ and setting $u=0$ gives $a=q^2$. Multiplying by $(1+u)^2$ and setting $u=-1$ gives $c=-(1-q)^2$. At large $u$ both sides behave as $1/u$, so $a+b=1$ and $b=1-q^2$. The antiderivative is

$$\frac12\left[q^2\ln u+(1-q^2)\ln(1+u)+\frac{(1-q)^2}{1+u}\right].$$

Taking it between $k_1^2\Lambda^2$ and $k_c^2\Lambda^2$ gives the opening formula for $I$.

**Compact ion.** From $f=q+(1-q)u+O(u^2)$ one has $f^2=q^2+2q(1-q)u+O(u^2)$. Since $\int k\,dk=k^2/2$,

$$R=q^2+\frac{q(1-q)\Lambda^2(k_c^2-k_1^2)}{\ln(k_c/k_1)}+O(\Lambda^4).$$

**Neutral projectile.** For $q=0$ both terms shown vanish. Then $f\simeq k^2\Lambda^2$ and $I\simeq\Lambda^4(k_c^4-k_1^4)/4$. Replacing $R$ by $q^2$ would lose the whole effect.

**Extended cloud.** If $k_1\Lambda\gg1$, the second term of $I$ tends to $(1-q^2)\ln(k_c/k_1)$ and the third to zero, so $R\to1$. Every collision in the interval resolves the nucleus.

Between these limits, $df/du=(1-q)/(1+u)^2\ge0$. For $N\le Z$, $f$ is also nonnegative, so $f^2$ rises with $k$. Because $R$ is an average of $f^2$ with weight $dk/k$, it then obeys $q^2\le R\le f^2(k_c)$.

For a damped target, exchange the two integrals of section 1. With $I(k_1,k_c)$ now a function of its limits,

$$S=\frac{2Z^2}{\pi v^2}\int_0^{k_cv}d\omega\,\omega\,\mathrm{Im}\frac{-1}{\varepsilon(\omega)}\,I(\omega/v,k_c).$$

## 5. Put in a silicon ion

Take a 28 MeV silicon ion of mass number 28 with $N=5$, crossing silicon. Its speed is 6.35 atomic units. The rough stripping estimate $Z[1-\exp(-v/Z^{2/3})]$ gives a charge of 9.3, close to the chosen $Z-N=9$.

A model lattice constant set to 0.543 nm and 32 valence electrons per cubic cell give $n=32/0.543^3\simeq200\ \mathrm{nm^{-3}}$. The plasmon energy is then 16.6 eV and $v_F=0.957$ atomic units. The momentum limits are $k_1=1.816\ \mathrm{nm^{-1}}$ and $k_c=12.045\ \mathrm{nm^{-1}}$, so the bare logarithm is $\ln(12.045/1.8156)=1.892$.

The ion's length is $\Lambda=0.00559$ nm, hence $k_c\Lambda=12.045\times0.0055915=0.0673$. Across the whole distant interval $f$ rises merely from 0.6429 to 0.6445. With $q=9/14$,

$$q^2=0.41327,\qquad R=\frac{0.78299}{1.8922}=0.41380.$$

The compact-ion expansion also gives 0.41380. Finite size raises the reduced stopping by 0.13% relative to $q^2$. The stopping itself is

$$S=0.4138\times1760\ \mathrm{eV/nm}=728\ \mathrm{eV/nm},$$

or about $1.46\times10^{-13}\ \mathrm{eV\,cm^2}$ per target atom. The effective distant charge, $14\sqrt R$, is 9.01.

The absolute number depends on the cutoff far more than the ratio does. Doubling $k_c$ with everything else fixed raises $S$ to 998 eV/nm, but $R$ only to 0.4149.

## 6. Repeat the argument in impact parameter

"Distant" can also mean $b>b_0$, where $b$ is the distance of closest approach of the straight path. In a uniform electron gas, a curl-free displacement $\mathbf x$ produces a restoring force $-4\pi n\mathbf x$, so $\ddot{\mathbf x}+\omega_p^2\mathbf x=\mathbf F$, with $\mathbf F$ the force from the ion alone. For one component,

$$\frac{d}{dt}\left[(\dot x+i\omega_px)e^{-i\omega_pt}\right]=Fe^{-i\omega_pt}.$$

The squared modulus of the bracket is twice the energy. An electron initially at rest therefore gains $\Delta E=\frac12|\int\mathbf F e^{-i\omega_pt}dt|^2$, with $\mathbf F$ taken at its undisturbed position.

The function $Y=e^{-r/\Lambda}/r$ obeys $(\nabla^2-\Lambda^{-2})Y=-4\pi\delta(\mathbf r)$. Transform it along the path with wave number $\alpha=\omega_p/v$. The remaining two-dimensional equation has the decaying solution $2K_0(\kappa b)$, where $\kappa^2=\alpha^2+\Lambda^{-2}$; changing from distance to time divides by $v$. The Coulomb term is the same with $\kappa=\alpha$. Since $K_0'=-K_1$, the transverse and longitudinal impulses have magnitudes $2P/v$ and $2L/v$, with

$$P=(Z-N)\alpha K_1(\alpha b)+N\kappa K_1(\kappa b),$$

$$L=\alpha\left[(Z-N)K_0(\alpha b)+NK_0(\kappa b)\right].$$

Thus $\Delta E=2(P^2+L^2)/v^2$. Integrating over rings,

$$S_b=n\int_{b_0}^\infty2\pi b\,\Delta E\,db=\frac{\omega_p^2}{v^2}\int_{b_0}^\infty b\,(P^2+L^2)\,db.$$

For the net-charge terms alone, use

$$\frac{d}{dx}(xK_0K_1)=-x(K_0^2+K_1^2).$$

With $x_0=\alpha b_0$ this gives

$$S_b=\frac{(Z-N)^2\omega_p^2}{v^2}x_0K_0(x_0)K_1(x_0).$$

The terms left out contain $K_0(\kappa b)$ or $K_1(\kappa b)$ and fall off at least as fast as $e^{-b/\Lambda}$. So for $b_0\gg\Lambda$ the reduction is $q^2$ up to exponentially small terms.

**Limit.** For small $x_0$, $x_0K_0K_1\simeq\ln(2e^{-\gamma_E}/x_0)$, with $\gamma_E$ Euler's constant. This limiting form matches the bare logarithm of section 1 if $b_0=2e^{-\gamma_E}/k_c$, here 0.0932 nm, or about $17\Lambda$. At this $b_0$, $x_0=0.17$, and the full $x_0K_0K_1$ is 1.85 against the logarithm's 1.89, so the two cuts agree only to about 2%. The computed reduction then differs from $q^2$ by one part in $10^8$. In the linear formula, moving the boundary in to $b_0=\Lambda$ raises it to 0.459, because the ion's interior field now counts. That value is only formal: at $b=\Lambda$ the linear impulse $2P/v$ is about 36 atomic units, whereas a free electron at rest can receive at most $2v=12.7$.

Why did the momentum cut give a power of $\Lambda$ instead? At small $k$ the ion's potential is

$$\frac{4\pi Zf}{k^2}=4\pi Z\left[\frac q{k^2}+(1-q)\Lambda^2+\dots\right].$$

The second term is constant in $k$, and its inverse transform is a delta function at the ion. It exerts no force at a distance. A cut at $k_c$ spreads it over lengths of order $1/k_c$, and it then enters the stopping. The 0.13% correction is this contact term, not a long-range field.

## 7. Go to close collisions

For $k>k_c$, treat the valence electrons as free and initially at rest. In the ion's frame an electron arrives at speed $v$ and scatters elastically through $\theta$, with $k^2=2v^2(1-\cos\theta)$. The first-order amplitude is $2Zf/k^2$ and the solid angle is $2\pi k\,dk/v^2$. In the target frame the electron gains $k^2/2$, so

$$S_{\rm close}=n\int_{k_c}^{2v}\frac{k^2}{2}\,\frac{4Z^2f^2}{k^4}\,\frac{2\pi k\,dk}{v^2}=\frac{Z^2\omega_p^2}{v^2}\int_{k_c}^{2v}\frac{dk}{k}f^2.$$

The integrand is the same, but the momenta are larger. At $k=2v$ the form factor is 0.87, and the reduced close stopping is 0.50 instead of 0.41. In this first-order estimate, one effective charge does not serve both ranges.

The value 0.50 is indicative only. In a pure Coulomb field the first-order cross section happens to be exact, but with the added short-range field it is reliable only for weak coupling. Here the Bohr parameter $2(Z-N)/v$ is 2.8. At these momenta the result also depends on the size of the cloud, which the statistical model makes too compact (section 8).

## 8. Size what was left out

**Ion structure.** An unrestricted Hartree-Fock calculation of the five-electron ion, without correlation or relativity, gives a mean square radius of $4.64\times10^{-4}\ \mathrm{nm^2}$ per electron. The Brandt-Kitagawa value is $1.88\times10^{-4}\ \mathrm{nm^2}$, too small by a factor 2.5, in line with the one-electron limit. Matching $\Lambda$ to the Hartree-Fock radius moves $R$ to 0.4146. The distant result survives because both clouds are small compared with $1/k_c$.

**Target response.** A damping energy of 3.5 eV lowers $S$ by 7% and leaves $R$ at 0.4138. For dispersion, use $\omega_k^2=\omega_p^2+\frac35v_F^2k^2+\frac14k^4$, keep the strength $\pi\omega_p^2/2$ at each $k$, and solve $\omega_k=kv$ for the new lower limit. This lowers $S$ by 0.4%.

**Nonlinear response.** Classical oscillator trajectories in the ion's full field, integrated from $b_0$ to $4v/\omega_p$, give 6.8% more energy transfer than the linear formula over the same range. Reversing the sign of the ion's field gives 6.6% less. The correction is therefore mainly odd in the charge. If its relative size scales with the charge, a bare nucleus would gain about 10%, and the true ratio would lie some 3% below $R$. That scaled estimate was not computed directly, but it exceeds the finite-size correction.

**Charge state.** With $N=4$ or 6, and $\Lambda$ adjusted, $S$ becomes 899 or 576 eV/nm. In a beam with several charge states, the compact-ion result requires the average of the squared charge, not the square of the average.

**Inner electrons.** Represent the eight L-shell electrons of each target atom by one resonance at a rough 150 eV, with upper limit $k=\sqrt{2\omega}$. They add about 1080 eV/nm, some 1.5 times the distant valence contribution. That ratio depends on the assumed resonance energy and on the cutoffs.

**The real case.** In this model the distant logarithm vanishes at $v=v_F$, which is reached at $28\times(0.957/6.35)^2\simeq0.6$ MeV. Dispersion raises the plasmon's phase speed above $v_F$. With the $\omega_k$ used above, it is at least 1.25 atomic units for $k\le k_c$, so below about 1.1 MeV the ion excites no plasmon in this range and a different formula is needed. An absolute stopping power at 28 MeV also needs the close collisions of section 7 and the inner shells. By the rough estimate above, the inner shells alone would add an amount comparable with the distant valence part. The 728 eV/nm is thus only the distant valence contribution, not a range-table value. Relativity is minor, with $(v/c)^2=0.002$. The intermediate values are collected in the numerical output.

## Computed results

```
Nuclear charge Z1: 14 e
Bound electrons N: 5
Ion energy: 28 MeV
Ion mass number: 28
Silicon lattice constant, rough input: 0.543 nm
Net charge fraction q: 0.64286
Ion speed: 6.3498 atomic units
Velocity-stripping estimate of ion charge: 9.3077 e
Valence electron density: 199.87 nm^-3
Plasmon energy: 16.601 eV
Fermi speed: 0.95718 atomic units
Kinetic coefficient A: 0.24005
Energy-minimum N, repulsion weight 4/7: 14
Energy-minimum N, repulsion weight 1: 8
Screening length Lambda: 0.0055915 nm
Lower momentum k1: 1.8156 nm^-1
Cutoff momentum kc: 12.045 nm^-1
kc Lambda: 0.067347
Form factor at k1: 0.642894
Form factor at kc: 0.644470
Form factor at 2v: 0.872481
Bare distant logarithm: 1.8922
Ion distant integral I: 0.78299
q squared: 0.413265
Reduced distant stopping R: 0.413802
R from leading expansion: 0.413803
Effective distant charge: 9.0058 e
Bare-nucleus distant stopping: 1760.4 eV/nm
Ion distant stopping: 728.46 eV/nm
Ion distant stopping per atom: 145.79 10^-15 eV cm2/atom
Impact cutoff b0: 0.093231 nm
Relative departure from q squared, b > b0: 1.01e-08
Reduced stopping for b > Lambda: 0.4587
Reduced close stopping, first order: 0.50019
Bohr parameter 2Q/v: 2.8347
HF mean square radius per electron: 0.00046412 nm^2
BK mean square radius per electron: 0.00018759 nm^2
R with HF-matched Lambda: 0.414590
Damping energy, model input: 3.5 eV
Damping change of stopping: -7.1297 %
R with damping: 0.413820
Dispersion change of stopping: -0.36387 %
Nonlinear change, attractive ion: 6.7721 %
Nonlinear change, reversed charge: -6.5918 %
Stopping with N = 4: 898.78 eV/nm
Stopping with N = 6: 576.14 eV/nm
R with doubled kc: 0.414857
Stopping with doubled kc: 997.85 eV/nm
L-shell resonance, rough input: 150 eV
Neglected L-shell distant stopping: 1078.3 eV/nm
Relativity parameter (v/c)^2: 2.15e-03
```
